**Relativistic 2S→1S magnetic-dipole rate and its crossing with two-photon decay**

For one electron bound to a point nucleus, in units $\hbar=c=m_e=1$ with $x=Z\alpha$, the one-photon rate is $\Gamma_{M1}=4\alpha\omega R^2$ with $R=\int(G_1F_2+F_1G_2)j_1(\omega r)\,dr$, and at leading order $R=-\omega\langle p^2\rangle/6=-\sqrt2x^4/54$ and $\Gamma_{M1}=\alpha x^{10}/972$. Here $\omega=E_2-E_1$ is the photon energy and $G,F$ are the large and small Dirac radial functions times $r$; the nonrelativistic two-photon rate is $C\alpha^2x^6$. The program asserts that the radial functions solve the Dirac equations, that a three-dimensional four-spinor quadrature of the golden rule equals $4\alpha\omega R^2$, that the Gamma-function series for $R$ equals direct quadrature, and that three exact radial identities hold. It also asserts the vanishing 1S–2S overlap, the small-$Z$ limit with an $x^2$ approach, the same leading formula for 3S→1S, and a retarded Pauli amplitude equal to $-1/2$ of the Dirac one. The constant $C$ from a Sturmian basis is asserted to agree with the velocity form, with a smaller basis, and with a finite-difference solution at $Z=2$. The output gives $2.4958\times10^{-6}Z^{10}\ \mathrm{s^{-1}}$ for M1 and $8.229\,Z^6\ \mathrm{s^{-1}}$ for 2E1, and for Fe$^{25+}$ the pieces of $R$, both rates and an M1 branching of 0.126. The rates cross at $Z=42.6$ at leading order and at $Z=41.5$ with the exact Dirac M1 rate; lowering the 2E1 rate by an illustrative 10% moves the latter to 40.5.

## Program and output

```python
# Result under test (units hbar = c = m_e = 1, x = Z*alpha, point nucleus):
#   one-photon 2S->1S Dirac rate  Gamma = 4 alpha w R^2,  R = int (G1 F2 + F1 G2) j1(w r) dr,
#   leading order R = -w <1S|p^2|2S>/6 = -sqrt(2) x^4/54,  Gamma = alpha x^10/972;
#   nonrelativistic two-photon rate Gamma = C alpha^2 x^6; Z where the rates cross.
# Spinor psi = (G chi, i F sigma.rhat chi)/(r sqrt(4 pi)); w = E2 - E1 is the photon energy.
# G, F = r^gamma exp(-lam r) * polynomial (coefficients a, b).
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.special import roots_genlaguerre, roots_laguerre, eval_genlaguerre, spherical_jn
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
mp.mp.dps = 30
alpha = sc.fine_structure
per_s = sc.m_e*sc.c**2/sc.hbar
def rel(a, b): return float(abs(a/b - 1))

# ---- symbolic Schroedinger integrals (Bohr units, Z = 1)
r = sp.symbols('r', positive=True)
Rn = {1: 2*sp.exp(-r), 2: (1 - r/2)*sp.exp(-r/2)/sp.sqrt(2),
      3: 2*(1 - 2*r/3 + 2*r**2/27)*sp.exp(-r/3)/(3*sp.sqrt(3))}
integ = lambda e: sp.simplify(sp.integrate(sp.expand(e), (r, 0, sp.oo)))
for n, f in Rn.items():
    assert sp.simplify(integ(f*f*r**2) - 1) == 0
    assert sp.simplify(-sp.diff(r*f, r, 2)/2 - f + r*f/(2*n*n)) == 0
overlap = integ(Rn[1]*Rn[2]*r**2)
p2 = {n: integ(sp.diff(Rn[1], r)*sp.diff(Rn[n], r)*r**2) for n in (2, 3)}
r2 = integ(Rn[1]*Rn[2]*r**4)
rinv = integ(Rn[1]*Rn[2]*r)
assert overlap == 0 and sp.simplify(p2[2] - 2*rinv) == 0
w0 = sp.Rational(1, 2) - sp.Rational(1, 8)
R_lead = sp.simplify(-w0*p2[2]/6); rate_coef = sp.simplify(4*w0*R_lead**2)
R_pauli = sp.simplify(-w0**3*r2/12)
assert rate_coef == sp.Rational(1, 972)

# ---- Dirac-Coulomb S states
def moment(s1, c1, s2, c2, power):
    L = s1['lam'] + s2['lam']; g2 = 2*s1['gam'] + power + 1
    return sum(u*v*mp.gamma(g2+i+j)/L**(g2+i+j) for i, u in enumerate(c1) for j, v in enumerate(c2))
def state(n, Z):
    x = mp.mpf(Z)*alpha; g = mp.sqrt(1 - x*x)
    E = 1/mp.sqrt(1 + (x/(n - 1 + g))**2); lam = mp.sqrt(1 - E*E)
    a, b = [mp.mpf(1)], [(1 - g)/x]
    for k in range(1, n):
        u = lam*a[-1] - (E + 1)*b[-1]; v = lam*b[-1] + (E - 1)*a[-1]; d = 2*g*k + k*k
        a.append(((g + k + 1)*u - x*v)/d); b.append(((g + k - 1)*v + x*u)/d)
    s = dict(x=x, gam=g, E=E, lam=lam)
    N = mp.sqrt(moment(s, a, s, a, 0) + moment(s, b, s, b, 0))
    s['a'] = [t/N for t in a]; s['b'] = [t/N for t in b]
    return s
def radial(s, c, t): return t**s['gam']*mp.exp(-s['lam']*t)*sum(q*t**i for i, q in enumerate(s[c]))
def Smom(s1, s2, p, sign=1):
    return moment(s1, s1['a'], s2, s2['b'], p) + sign*moment(s1, s1['b'], s2, s2['a'], p)
def m1(Z, n=2):
    s1, s2 = state(1, Z), state(n, Z); w = s2['E'] - s1['E']
    R = sum((-w*w/2)**k*w/(mp.factorial(k)*mp.fac2(2*k + 3))*Smom(s1, s2, 2*k + 1) for k in range(22))
    o = dict(s1=s1, s2=s2, w=w, R=R, rate=4*alpha*w*R*R, x=s1['x'], I=Smom(s1, s2, 1), J=Smom(s1, s2, 3))
    o['ff'] = moment(s1, s1['b'], s2, s2['b'], 0); o['gg'] = moment(s1, s1['a'], s2, s2['a'], 0)
    o['r2'] = moment(s1, s1['a'], s2, s2['a'], 2) + moment(s1, s1['b'], s2, s2['b'], 2)
    o['D'] = Smom(s1, s2, 1, -1)
    return o
for n in (1, 2, 3):      # radial Dirac equations by numerical differentiation
    s = state(n, 40); x = s['x']
    for t in (0.7/x, 3.1/x):
        G, F = radial(s, 'a', t), radial(s, 'b', t)
        dG = mp.diff(lambda y: radial(s, 'a', y), t); dF = mp.diff(lambda y: radial(s, 'b', y), t)
        assert abs(dG - G/t + (s['E'] + 1 + x/t)*F) < 1e-18
        assert abs(dF + F/t - (s['E'] - 1 + x/t)*G) < 1e-18
for Z, n in ((26, 2), (80, 2), (60, 3)):   # exact identities
    o = m1(Z, n)
    assert abs(o['gg'] + o['ff']) < 1e-22
    assert rel(o['D'], -o['w']*o['r2']/2) < 1e-18
    assert rel(o['I'], -2*o['ff'] + o['w']**2*o['r2']/4) < 1e-18
fe = m1(26); s1, s2, w, x = fe['s1'], fe['s2'], fe['w'], fe['x']
Rq = mp.quad(lambda t: (radial(s1, 'a', t)*radial(s2, 'b', t) + radial(s1, 'b', t)*radial(s2, 'a', t))
             * mp.sqrt(mp.pi/(2*w*t))*mp.besselj(1.5, w*t), [0, 1/x, 5/x, 20/x, 60/x])
assert rel(Rq, fe['R']) < 1e-10

# ---- full four-spinor evaluation of the golden rule
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
alph = np.zeros((3, 4, 4), complex); alph[:, :2, 2:] = sig; alph[:, 2:, :2] = sig
def sphere(nc, nphi, shift=0.0):
    c, wc = np.polynomial.legendre.leggauss(nc); ph = shift + 2*np.pi*np.arange(nphi)/nphi
    C, P = np.meshgrid(c, ph, indexing='ij'); S = np.sqrt(1 - C*C)
    return np.stack([S*np.cos(P), S*np.sin(P), C], -1).reshape(-1, 3), np.repeat(wc, nphi)*2*np.pi/nphi
def pols(k):
    e = np.cross(k, [0.3, -0.5, 0.81]); e /= np.linalg.norm(e); return e, np.cross(k, e)
nn, wn = sphere(16, 24); kd, wk = sphere(3, 4, 0.37)
z = 1.7; av = (nn*(wn*np.exp(-1j*z*nn@kd[0]))[:, None]).sum(0)/(4*np.pi)
assert np.allclose(av, -1j*spherical_jn(1, z)*kd[0], atol=1e-12)
o = m1(40); g2 = float(2*o['s1']['gam']); L = float(o['s1']['lam'] + o['s2']['lam']); wf = float(o['w'])
t, wt = roots_genlaguerre(40, g2); rr = t/L; wr = wt/L**(g2 + 1)
sn = np.einsum('aj,jpq->apq', nn, sig)
def spinor(s, m):
    PG = sum(float(q)*rr**i for i, q in enumerate(s['a'])); PF = sum(float(q)*rr**i for i, q in enumerate(s['b']))
    psi = np.zeros((len(rr), len(nn), 4), complex); psi[:, :, m] = PG[:, None]
    psi[:, :, 2:] = 1j*PF[:, None, None]*sn[None, :, :, m]
    return psi/np.sqrt(4*np.pi)
for mi in (0, 1):
    total = 0.0
    for mf in (0, 1):
        cur = np.einsum('rap,jpq,raq->jra', spinor(o['s1'], mf).conj(), alph, spinor(o['s2'], mi), optimize=True)
        for k, wgt in zip(kd, wk):
            V = np.einsum('jra,ra->j', cur, np.outer(wr, wn)*np.exp(-1j*wf*np.outer(rr, nn@k)))
            total += wgt*sum(abs(e@V)**2 for e in pols(k))
    assert rel(alpha*wf/(2*np.pi)*total, float(o['rate'])) < 1e-8

# ---- small-Z limit; x^2 = 5e-5 at Z = 1 sets the tolerance
h1, h2 = m1(1), m1(2); x1 = h1['x']
assert rel(h1['ff'], float(p2[2])*x1**2/4) < 1e-3 and rel(h1['J'], 2.5*float(r2)/x1**2) < 1e-3
assert rel(h1['R'], float(R_lead)*x1**4) < 1e-3
assert abs((h1['w']**3*h1['r2']/12 - h1['w']**3*h1['J']/30)/h1['R']) < 1e-3
corr = [(o_['rate']/(alpha*o_['x']**10/972) - 1)/o_['x']**2 for o_ in (h1, h2)]
assert abs(corr[0]) < 5 and rel(corr[0], corr[1]) < 1e-2
assert rel(m1(1, 3)['R'], -(4/9)*float(p2[3])/6*x1**4) < 1e-3
q = 3*x1/8
Rp = 3*x1**2/16*mp.quad(lambda y: mp.sqrt(2)*(1 - y/2)*mp.exp(-1.5*y)*mp.sinc(q*y)*y*y, [0, 2, 10, 60])
assert rel(Rp, float(R_pauli)*x1**4) < 1e-3 and rel(Rp/h1['R'], -0.5) < 1e-3

# ---- two-photon rate (Bohr/Hartree scaling, Z = 1), Sturmian P basis
ang = 4*np.pi*sum(wg*sum((a@b)**2 for a in pols(np.array([0., 0., 1.])) for b in pols(k)) for k, wg in zip(kd, wk))
assert rel(ang, (4*np.pi)**2*4/3) < 1e-12
pref = 2*np.pi*(4*np.pi)**2/4*ang/(2*np.pi)**6/9
assert rel(pref, 8/(27*np.pi)) < 1e-12
yo, wo = np.polynomial.legendre.leggauss(24); yo = (yo + 1)/2; wo = wo/2
def sturmian(N):
    t, wt = roots_laguerre(70); ks = np.arange(N); nrm = np.sqrt((ks + 1.)*(ks + 2)*(ks + 3))
    P = lambda y: np.array([y*y*eval_genlaguerre(k, 3, y) for k in ks])/nrm[:, None]
    B = P(t); S = (B*wt)@B.T; W = (B*wt/t)@B.T
    H = -S/8 + W*((ks + 2)/2 - 1); En, U = eigh((H + H.T)/2, S)
    y = t/1.5; B1 = P(y)*wt/1.5; B2 = B*wt
    return (En, U.T@(B1@(2*y*y)), U.T@(B2@(t*t*(1 - t/2)))/np.sqrt(2),
            U.T@(B1@(-2*y)), U.T@(B2@(t*(t/4 - 1)))/np.sqrt(2))
def two_photon(N):
    En, d1, d2, D1, D2 = sturmian(N); a = 0.375*yo; b = 0.375 - a
    den = 1/(En[:, None] + 0.125 + a) + 1/(En[:, None] + 0.125 + b)
    Sl = (d1*d2)@den; Sv = (D1*D2)@den
    mid = (d1*d2)@(2/(En + 0.125 + 0.1875))
    return 0.5*pref*0.375*np.sum(wo*(a*b)**3*Sl**2), np.max(abs(Sv/(-a*b*Sl) - 1)), mid
C, gauge, Smid = two_photon(30)
assert gauge < 1e-7 and rel(two_photon(24)[0], C) < 1e-8
Zf, h = 2.0, 0.004; y = h*np.arange(1, 10001)      # finite differences, error O((Z h)^2)
u1 = 2*Zf**1.5*y*np.exp(-Zf*y); u2 = Zf**1.5*y*(1 - Zf*y/2)*np.exp(-Zf*y/2)/np.sqrt(2)
def green(om):
    ab = np.full((3, len(y)), -0.5/h**2); ab[1] = 1/h**2 + 1/y**2 - Zf/y + Zf**2/8 + om
    return h*np.sum(y*u1*solve_banded((1, 1), ab, y*u2))
W0 = 0.375*Zf**2
Cfd = 0.5*pref*W0*sum(wg*(W0*W0*v*(1 - v))**3*(green(W0*v) + green(W0*(1 - v)))**2 for v, wg in zip(yo, wo))
assert rel(Cfd, C*Zf**6) < 2e-4

# ---- crossing
g2e = lambda Z: C*alpha**2*(Z*alpha)**6
glead = lambda Z: float(rate_coef)*alpha*(Z*alpha)**10
gdir = lambda Z: float(m1(Z)['rate'])
Zl = (972*alpha*C)**0.25/alpha
assert rel(brentq(lambda Z: np.log(glead(Z)/g2e(Z)), 20, 80), Zl) < 1e-9
lr = lambda Z: np.log(gdir(Z)/g2e(Z))
Zd = brentq(lr, 30, 60, xtol=1e-8); slope = (lr(Zd*1.001) - lr(Zd*0.999))/np.log(1.001/0.999)
Z10 = brentq(lambda Z: lr(Z) - np.log(0.9), 30, 60, xtol=1e-8)
assert 40 < Zd < Zl and abs((Z10 - Zd) - Zd*np.log(0.9)/slope) < 0.05

print(f"alpha = {alpha:.10e}; rate unit mc^2/hbar = {per_s:.6e} s^-1")
print(f"<1S|2S> = {overlap}; <1/r> = {rinv} x; <p^2> = {p2[2]} x^2; <r^2> = {r2} /x^2")
print(f"w = {w0} x^2; R leading = {R_lead} x^4 = {float(R_lead):.6f} x^4")
print(f"R Pauli retarded = {R_pauli} x^4; rate ratio Pauli/true = {sp.simplify((R_pauli/R_lead)**2)}")
print(f"M1 leading: {rate_coef} alpha x^10 mc^2/hbar = {glead(1)*per_s:.5e} Z^10 s^-1")
print(f"Dirac/leading = 1 + c x^2, c = {float(corr[0]):.4f}")
print(f"S2 at equal photon energies, Z=1: {Smid:.6f} bohr^2/hartree")
print(f"2E1: C = {C:.8e} (finite differences, Z=2, /Z^6: {Cfd/Zf**6:.6e})")
print(f"2E1 rate = {g2e(1)*per_s:.5f} Z^6 s^-1; length/velocity deviation {gauge:.1e}")
print(f"H: M1 Dirac = {gdir(1)*per_s:.5e} s^-1; M1/2E1 = {gdir(1)/g2e(1):.4e}")
print(f"Fe25+: x = {float(x):.7f}, x^2 = {float(x*x):.6f}, gamma = {float(s1['gam']):.7f}")
print(f"Fe25+: E1 = {float(s1['E']):.8f}, E2 = {float(s2['E']):.8f} mc^2")
print(f"Fe25+: w = {float(w):.7e} mc^2 = {float(w)*sc.m_e*sc.c**2/sc.e:.1f} eV; 3x^2/8 = {float(3*x*x/8):.7e}")
print(f"Fe25+: <f1 f2> = {float(fe['ff']):.6e}; <r^2> = {float(fe['r2']):.5f} (hbar/mc)^2")
print(f"Fe25+: I = {float(fe['I']):.6e} hbar/mc; J = {float(fe['J']):.5f} (hbar/mc)^3")
print(f"Fe25+: -2w<f1f2>/3 = {float(-2*w*fe['ff']/3):.6e}")
print(f"Fe25+: w^3<r^2>/12 = {float(w**3*fe['r2']/12):.6e}; -w^3 J/30 = {float(-w**3*fe['J']/30):.6e}")
print(f"Fe25+: R Dirac = {float(fe['R']):.6e}; R leading = {float(R_lead)*float(x)**4:.6e}")
for name, g in (("M1 leading", glead(26)), ("M1 Dirac", gdir(26)), ("2E1 leading", g2e(26))):
    print(f"Fe25+: {name} = {g:.5e} mc^2/hbar = {g*per_s:.5e} s^-1")
tot = gdir(26) + g2e(26)
print(f"Fe25+: Dirac/leading M1 = {gdir(26)/glead(26):.5f}; M1 branching = {gdir(26)/tot:.4f}")
print(f"Fe25+: lifetime = {1/(tot*per_s):.4e} s")
print("Z, M1 leading, M1 Dirac, 2E1 leading (s^-1), lead/2E1, Dirac/2E1")
for Z in (40, 41, 42, 43):
    print(f"{Z} {glead(Z)*per_s:.4e} {gdir(Z)*per_s:.4e} {g2e(Z)*per_s:.4e} {glead(Z)/g2e(Z):.4f} {gdir(Z)/g2e(Z):.4f}")
print(f"972 alpha C = {972*alpha*C:.6e}; x* = {Zl*alpha:.5f}; leading crossing Z = {Zl:.3f}")
print(f"Dirac M1 vs leading 2E1: crossing Z = {Zd:.3f}, x^2 = {(Zd*alpha)**2:.4f}")
print(f"d ln(ratio)/d ln Z = {slope:.3f}; 2E1 lowered 10% moves crossing to Z = {Z10:.3f}")
print("no test failed")
```

Running it gives:

```
alpha = 7.2973525643e-03; rate unit mc^2/hbar = 7.763441e+20 s^-1
<1S|2S> = 0; <1/r> = 4*sqrt(2)/27 x; <p^2> = 8*sqrt(2)/27 x^2; <r^2> = -512*sqrt(2)/243 /x^2
w = 3/8 x^2; R leading = -sqrt(2)/54 x^4 = -0.026189 x^4
R Pauli retarded = sqrt(2)/108 x^4; rate ratio Pauli/true = 1/4
M1 leading: 1/972 alpha x^10 mc^2/hbar = 2.49578e-06 Z^10 s^-1
Dirac/leading = 1 + c x^2, c = 1.0678
S2 at equal photon energies, Z=1: -47.121933 bohr^2/hartree
2E1: C = 1.31822267e-03 (finite differences, Z=2, /Z^6: 1.318228e-03)
2E1 rate = 8.22935 Z^6 s^-1; length/velocity deviation 5.2e-12
H: M1 Dirac = 2.49592e-06 s^-1; M1/2E1 = 3.0330e-07
Fe25+: x = 0.1897312, x^2 = 0.035998, gamma = 0.9818361
Fe25+: E1 = 0.98183608, E2 = 0.99544866 mc^2
Fe25+: w = 1.3612584e-02 mc^2 = 6956.0 eV; 3x^2/8 = 1.3499218e-02
Fe25+: <f1 f2> = 3.800529e-03; <r^2> = -81.85236 (hbar/mc)^2
Fe25+: I = -1.139292e-02 hbar/mc; J = -206.36649 (hbar/mc)^3
Fe25+: -2w<f1f2>/3 = -3.449001e-05
Fe25+: w^3<r^2>/12 = -1.720567e-05; -w^3 J/30 = 1.735160e-05
Fe25+: R Dirac = -3.446017e-05; R leading = -3.393720e-05
Fe25+: M1 leading = 4.53822e-13 mc^2/hbar = 3.52322e+08 s^-1
Fe25+: M1 Dirac = 4.71847e-13 mc^2/hbar = 3.66315e+08 s^-1
Fe25+: 2E1 leading = 3.27455e-12 mc^2/hbar = 2.54218e+09 s^-1
Fe25+: Dirac/leading M1 = 1.03972; M1 branching = 0.1259
Fe25+: lifetime = 3.4382e-10 s
Z, M1 leading, M1 Dirac, 2E1 leading (s^-1), lead/2E1, Dirac/2E1
40 2.6170e+10 2.8747e+10 3.3707e+10 0.7764 0.8528
41 3.3500e+10 3.6980e+10 3.9090e+10 0.8570 0.9460
42 4.2628e+10 4.7295e+10 4.5171e+10 0.9437 1.0470
43 5.3938e+10 6.0154e+10 5.2021e+10 1.0368 1.1563
972 alpha C = 9.350189e-03; x* = 0.31096; leading crossing Z = 42.613
Dirac M1 vs leading 2E1: crossing Z = 41.544, x^2 = 0.0919
d ln(ratio)/d ln Z = 4.210; 2E1 lowered 10% moves crossing to Z = 40.516
no test failed
```
